\section*{The ultimate distribution in multipass zone refining}

\subsection*{Model and claim}

\textbf{Lecturer:} A rod of length $L$ and uniform cross-section lies on $0\le x\le L$. Its solute concentration $C$, in atoms per volume, has the mean $C_0>0$. In each pass a molten zone of length $l<L$ forms at $0\le x\le l$ and then travels towards $x=L$. Its trailing interface, at $x$, freezes; its leading interface, at $x+l$, melts. The premises are:
\begin{itemize}
\item solid and liquid have equal density, and $l$ is constant;
\item the liquid is well mixed, and solute does not diffuse in the solid;
\item no solute enters or leaves the rod;
\item the freezing solid has $k$ times the concentration of the liquid, with constant $0<k<1$.
\end{itemize}

\textbf{Student:} That doesn't say what happens when the leading interface reaches $L$.

\textbf{Lecturer:} It needs a finishing rule. When the trailing interface reaches $L-l$, the remaining melt solidifies with a profile proportional to $e^{Bx}$ and keeps its solute. We choose $B$ so that a single exponential describes the whole rod. The claim is that after infinitely many passes
\begin{equation}
C(x)=A\,e^{Bx},\qquad k=\frac{Bl}{e^{Bl}-1},\qquad A=\frac{C_0BL}{e^{BL}-1}.
\label{eq:claim}
\end{equation}
In the last zone length the exponential shape is imposed. On $0\le x\le L-l$ it follows from the freezing law together with this imposed profile.

\textbf{Student:} Does the middle equation fix $B$?

\textbf{Lecturer:} Yes. Write it as
\begin{equation}
\frac1k=\frac{e^{Bl}-1}{Bl}=\int_0^1 e^{Bls}\,ds .
\end{equation}
The integral increases strictly with $B$, equals 1 at $B=0$ and grows without bound. Since $1/k>1$, there is one real root, and it is positive.

\subsection*{First derivation: solute balance of the zone}

\textbf{Lecturer:} Let $C_n$ be the solid profile after pass $n$. While the zone advances by $dx$, it takes in $C_{n-1}(x+l)\,dx$ per unit area and loses $C_n(x)\,dx$. Its liquid concentration is $C_n(x)/k$, so
\begin{equation}
\frac{l}{k}\frac{dC_n}{dx}=C_{n-1}(x+l)-C_n(x),\qquad 0\le x\le L-l .
\label{eq:pass}
\end{equation}
The first melt contains the solute of the first zone length, which gives
\begin{equation}
C_n(0)=\frac{k}{l}\int_0^l C_{n-1}(u)\,du .
\label{eq:start}
\end{equation}

\textbf{Student:} And infinitely many passes?

\textbf{Lecturer:} In this route I assume that the profiles converge to a limit that a further pass reproduces. Then $C_n=C_{n-1}=C$. Equation \eqref{eq:pass} says that $C(x)-(k/l)\int_x^{x+l}C\,du$ has zero derivative, and \eqref{eq:start} says that it vanishes at $x=0$. Hence
\begin{equation}
C(x)=\frac{k}{l}\int_x^{x+l}C(u)\,du,\qquad 0\le x\le L-l .
\label{eq:window}
\end{equation}
Inserting $C=Ae^{Bx}$ gives
\begin{equation}
Ae^{Bx}=Ae^{Bx}\,\frac{k\,(e^{Bl}-1)}{Bl},
\end{equation}
which is the condition on $B$ in \eqref{eq:claim}.

\textbf{Student:} You guessed an exponential. Another function might satisfy \eqref{eq:window} too.

\textbf{Lecturer:} Not with the same last zone length. Let $D$ be the difference of two solutions that agree there. Equation \eqref{eq:window} at $x=L-l$ gives $D(L-l)=0$. One zone length earlier, $D(x+l)=0$, so $l\,D'=-kD$, and $D$ vanishes there as well. Repeating the step covers the rod. The finishing rule supplies $Ae^{Bx}$ in the last zone length, so the solution is $Ae^{Bx}$ throughout.

Conservation of solute then fixes the amplitude:
\begin{equation}
C_0L=\int_0^L Ae^{Bx}\,dx=\frac{A}{B}\left(e^{BL}-1\right),
\end{equation}
which gives the $A$ in \eqref{eq:claim}.

\subsection*{Second derivation: the random path of one atom}

\textbf{Student:} The assumed convergence bothers me. Can you get the result without it?

\textbf{Lecturer:} Follow one solute atom. While the zone advances by $dx$, the solid takes up the fraction $k\,dx/l$ of the dissolved solute. In a well-mixed liquid this is each dissolved atom's probability of freezing in. An atom that starts the pass at $u$ is in the melt from the trailing position $x_0=\max(u-l,0)$ onwards. It freezes at $x>x_0$ with probability density
\begin{equation}
\frac{k}{l}\,e^{-k(x-x_0)/l},\qquad x<L-l .
\end{equation}
If it is still dissolved at $L-l$, the finishing rule places it in the last zone length with density proportional to $e^{Bx}$.

Let $p(x)$ be the probability density of the atom's position. A stationary $p$ satisfies, for $x<L-l$,
\begin{equation}
p(x)=\frac{k}{l}e^{-kx/l}\int_0^l p(u)\,du+\frac{k}{l}\int_0^x e^{-k(x-s)/l}\,p(s+l)\,ds .
\label{eq:markov}
\end{equation}
The first term collects atoms from the initial melt, the second those melted later. For $p=a\,e^{Bx}$ the right-hand side is
\begin{equation}
a\,\frac{k(e^{Bl}-1)}{Bl}\,e^{-kx/l}+a\,\frac{k\,e^{Bl}}{k+Bl}\left(e^{Bx}-e^{-kx/l}\right).
\end{equation}

\textbf{Student:} There is an unwanted $e^{-kx/l}$.

\textbf{Lecturer:} Its coefficient has to vanish, and that of $e^{Bx}$ has to be $a$. The second requirement is $k\,e^{Bl}=k+Bl$, or $k=Bl/(e^{Bl}-1)$ for $B\neq0$. Then both fractions equal 1, and the unwanted term cancels. The value $B=0$ fails, because it leaves the coefficient $a(k-1)$.

Since the density is reproduced up to $L-l$, the probability left for the last zone length is reproduced too, and the finishing rule restores its shape.

\textbf{Student:} That is still only a stationary state. Why would the rod reach it?

\textbf{Lecturer:} From any starting point, the atom stays dissolved up to $L-l$ with probability at least
\begin{equation}
\delta=e^{-k(L-l)/l}>0 .
\end{equation}
It is then placed by a law that does not depend on its past. So each pass is a mixture: with weight $\delta$ it gives a fixed distribution, and with weight $1-\delta$ some other one. The fixed parts cancel in the difference of two densities, so
\begin{equation}
\int_0^L|p_n-p|\,dx\le(1-\delta)^n\int_0^L|p_0-p|\,dx .
\end{equation}
This tends to zero as $n\to\infty$. The stationary density is therefore unique, and every initial density converges to it in this integral sense.

Normalisation, $\int_0^L p\,dx=1$, gives $a=B/(e^{BL}-1)$. The rod holds $C_0L$ atoms per unit area, so the expected concentration is $C=C_0L\,p$, and $A=C_0La$ agrees with \eqref{eq:claim}.

\subsection*{Numbers for a phosphorus-doped silicon model}

\textbf{Student:} What does this give for phosphorus in silicon?

\textbf{Lecturer:} Take a model rod with the assumed values $k=$ 0.35, $l=$ 2 cm, $L=$ 20 cm and $C_0=$ 10¹⁶ cm$^{-3}$. The root is $Bl=$ 1.828, so $B=$ 0.914 cm$^{-1}$. The amplitude is $A=$ 2.10 × 10⁹ cm$^{-3}$, which is also the concentration at $x=0$.

\textbf{Student:} How much of the rod is cleaner than at the start?

\textbf{Lecturer:} Setting $C(x)=C_0$ gives
\begin{equation}
x_*=\frac1B\ln\frac{C_0}{A},
\end{equation}
here 16.8 cm. This lies before the last zone length, which begins at 18.0 cm. At that point the concentration has risen to 2.94 times $C_0$.

\subsection*{What each route assumes}

\textbf{Student:} So which premises belong to which route?

\textbf{Lecturer:} Both use the listed premises and the finishing rule. They differ as follows.
\begin{itemize}
\item The solute balance treats concentration as a continuous quantity and assumes that the passes converge. It proves that the limit is the exponential.
\item The atomic path assumes that dissolved atoms are equally likely to freeze in, and it yields an expected concentration. It proves convergence.
\end{itemize}

\textbf{Student:} I still object to the finishing rule. Suppose the last melt simply freezes from $L-l$ to $L$ under the same $k$.

\textbf{Lecturer:} Then the melt has length $L-x$. With solute content $S(x)$ per unit area,
\begin{equation}
C=-\frac{dS}{dx}=\frac{kS}{L-x}\quad\Longrightarrow\quad S\propto(L-x)^k,\quad C\propto(L-x)^{k-1}.
\end{equation}
This diverges at $x=L$, while the exponential stays finite.

\textbf{Student:} Does that spoil only the last zone length?

\textbf{Lecturer:} No. The stationary form of \eqref{eq:pass} reads $C(x+l)=C(x)+(l/k)\,C'(x)$. If $C$ were exactly exponential over any full zone length, this relation would carry the exponential forward to $L$, which contradicts the divergence. For that rod \eqref{eq:claim} is therefore not an exact solution, and its $A$ is not the amplitude derived here. The stated $A$ belongs to the rod whose last zone length continues the exponential.